\section*{Maximum Stark shift of an interlayer exciton in a perpendicular field}

\section*{Question}

I am stuck on a short exercise about a bilayer of two-dimensional semiconductors. An exciton has its electron in one layer and its hole in the other, with a charge separation of $0.6\ \mathrm{nm}$. The local electric field is perpendicular to the layers and has the strength $0.1\ \mathrm{V/nm}$. I am asked for the maximum Stark shift.

I know that a dipole has an energy in an electric field, but several things confuse me. Does the line move up or down? Must I divide the field by a dielectric constant? Does the field also change the binding energy of the exciton? And what does ``maximum'' mean, when the exercise gives one separation and one field, so that there seems to be nothing left to maximise?

\section*{Answer}

\subsection*{What the data mean}

Let the $z$ axis be perpendicular to the layers, and let $e>0$ be the elementary charge. The hole has charge $+e$ and the electron $-e$. I take $d=0.6\ \mathrm{nm}$ to be the distance between their mean heights, measured along $z$. The in-plane distance between electron and hole does not enter $d$.

I read the \emph{local} field as the field that acts on the exciton inside the bilayer, without the field that the electron and the hole exert on each other. The screening by the layers is already contained in it, so you should not divide by a dielectric constant. If you had been given the field applied from outside, you would first have to find the field inside the bilayer. The field can differ between the layers and the gap, so dividing by the dielectric constant of one layer need not give the right value.

I first assume that the field is uniform across the pair and that the charge clouds are rigid along $z$: the field does not change their shapes or their mean heights. Both the mixing of exciton states and the distortion of the clouds are treated further down.

\subsection*{The shift of a rigid exciton}

Let $F$ be the $z$ component of the field. Since $F=-d\phi/dz$, the potential is
\begin{equation}
\phi(z)=-Fz ,
\end{equation}
where the constant has been set to zero. It would cancel anyway, because the exciton is neutral.

Let $n_h(z)$ and $n_e(z)$ be the probability densities of the hole and the electron along $z$, each normalised to one. The field adds the energy
\begin{align}
\Delta E
&=e\int n_h(z)\,\phi(z)\,dz-e\int n_e(z)\,\phi(z)\,dz \nonumber\\
&=-eF\int n_h(z)\,z\,dz+eF\int n_e(z)\,z\,dz \nonumber\\
&=-eF\left(z_h-z_e\right),
\label{eq:shift}
\end{align}
where $z_h$ and $z_e$ are the mean heights. The widths of the clouds have dropped out because the potential is linear in $z$.

There are two possible arrangements. The dipole moment points from the electron to the hole.
\begin{itemize}
\item If the dipole points along the field, then for $F>0$ the hole is in the upper layer and $z_h-z_e=+d$. Equation~(\ref{eq:shift}) gives $\Delta E=-edF$, and the exciton energy falls.
\item If the dipole points against the field, then for $F>0$ the hole is in the lower layer and $z_h-z_e=-d$. The result is $\Delta E=+edF$, and the exciton energy rises.
\end{itemize}
The size of the shift is the same in both cases:
\begin{equation}
|\Delta E|_{\max}=e\,d\,|F| .
\label{eq:max}
\end{equation}
The subscript ``max'' is justified below.

The binding energy does not change in this model. With rigid clouds, the field energy in equation~(\ref{eq:shift}) is the same for every in-plane position of the two charges. It therefore adds a constant to the energy of the pair and leaves the in-plane motion as it was. A free electron and a free hole in the same two layers are shifted by the same constant, so the difference between the free pair and the bound pair stays fixed.

The exciton energy is measured from the crystal without an exciton, in the same field. If the pair recombines without exchanging energy with lattice vibrations, this is also the energy of the emitted photon, and the emission line moves by $\Delta E$ as well.

\subsection*{The numbers}

The potential drop between the two charges is
\begin{equation}
|F|\,d=0.1\ \mathrm{V/nm}\times0.6\ \mathrm{nm}=0.06\ \mathrm{V}.
\end{equation}
One elementary charge moved through one volt changes its energy by one electronvolt. Hence
\begin{equation}
|\Delta E|_{\max}=0.06\ \mathrm{eV}=60\ \mathrm{meV},
\end{equation}
which is $9.6\times10^{-21}\ \mathrm{J}$. The line moves down by $60\ \mathrm{meV}$ if the dipole points along the field and up by $60\ \mathrm{meV}$ if it points against it. If you keep the exciton and reverse the field, the line moves by $120\ \mathrm{meV}$ between the two settings. That is a difference between two fields, whereas the Stark shift asked for here is counted from zero field.

\subsection*{Why this is a maximum}

The value $edF$ belongs to an exciton whose charges are fully separated. In a real bilayer, tunnelling of the electron or the hole between the layers can mix this state with an \emph{intralayer} exciton, which has both charges in the same layer. The mixed state has a smaller mean dipole. A model with two states shows what this does to the shift.

Take an interlayer exciton whose dipole points along $+z$, and set its energy at zero field to zero. In the field its energy is $-edF$, where $F$ may now have either sign. Let the intralayer exciton have no dipole along $z$ and the fixed energy $\Delta$. Let the real number $t\neq0$ be the coupling between the two states. In the order interlayer, intralayer, the energy matrix is
\begin{equation}
H=\begin{pmatrix}-edF & t\\ t & \Delta\end{pmatrix}.
\end{equation}
Its eigenvalues $E$ satisfy
\begin{equation}
(E+edF)(E-\Delta)-t^2=0 ,
\end{equation}
or, multiplied out,
\begin{equation}
E^2-(\Delta-edF)E-edF\,\Delta-t^2=0 .
\end{equation}
The quadratic formula contains the square root of
\begin{equation}
(\Delta-edF)^2+4edF\,\Delta+4t^2=(\Delta+edF)^2+4t^2 .
\end{equation}
With the abbreviations
\begin{equation}
\delta=\Delta+edF,\qquad S=\sqrt{\delta^2+4t^2},
\end{equation}
the two levels are
\begin{equation}
E_\pm=\frac{\Delta-edF}{2}\pm\frac{S}{2}.
\label{eq:levels}
\end{equation}
Here $\delta$ is the energy of the intralayer state minus that of the interlayer state in the field, before mixing.

Next we need the share of the interlayer state in the lower level. Write the eigenvector of $E_-$ as $(a,b)$ with $a^2+b^2=1$. The first row of the eigenvalue equation is $-edF\,a+t\,b=E_-a$, so
\begin{equation}
\frac{b}{a}=\frac{E_-+edF}{t}=\frac{\delta-S}{2t}.
\end{equation}
Because $4t^2=S^2-\delta^2=(S-\delta)(S+\delta)$, the square of this ratio is
\begin{equation}
\frac{b^2}{a^2}=\frac{(S-\delta)^2}{(S-\delta)(S+\delta)}=\frac{S-\delta}{S+\delta}.
\end{equation}
The interlayer weight $w=a^2$ is therefore
\begin{equation}
w=\frac{1}{1+b^2/a^2}=\frac{S+\delta}{2S}
=\frac12\left(1+\frac{\delta}{S}\right).
\label{eq:weight}
\end{equation}

Now differentiate the lower level with respect to the field. From $d\delta/dF=ed$ it follows that $dS/dF=ed\,\delta/S$, and
\begin{equation}
\frac{dE_-}{dF}=-\frac{ed}{2}-\frac{ed}{2}\frac{\delta}{S}=-ed\,w .
\label{eq:slope}
\end{equation}
The slope of the level is the full dipole moment $ed$ times the interlayer weight, with a minus sign. Integration from zero field gives
\begin{equation}
E_-(F)-E_-(0)=-ed\int_0^F w(F')\,dF' .
\end{equation}
Since $w$ lies between 0 and 1,
\begin{equation}
|E_-(F)-E_-(0)|\le ed\,|F| .
\label{eq:bound}
\end{equation}
The upper level obeys the same bound. Equation~(\ref{eq:levels}) gives $E_++E_-=\Delta-edF$, so the slope of $E_+$ is $-ed+ed\,w=-ed(1-w)$, and $1-w$ also lies between 0 and 1.

This gives ``maximum'' a definite meaning: for fixed $d$ and $F$, the largest shift belongs to complete charge separation. Here $d$ is the separation in the unmixed interlayer state. If $0.6\ \mathrm{nm}$ were instead the mean separation of an already mixed exciton at zero field, the downward shift of the lower level could exceed $60\ \mathrm{meV}$, because a field along the dipole raises the interlayer weight and with it the mean separation. Mixing with a state that has no dipole along $z$ makes the shift smaller.

\subsection*{Weak mixing and strong mixing}

Suppose that the interlayer exciton stays well below the intralayer one, so that $\delta\gg|t|$ at all fields from zero to $F$. To leading order in $t^2$, $S\approx\delta+2t^2/\delta$. Equation~(\ref{eq:levels}) then becomes
\begin{equation}
E_-\approx\frac{\Delta-edF}{2}-\frac{\Delta+edF}{2}-\frac{t^2}{\delta}
=-edF-\frac{t^2}{\Delta+edF}.
\end{equation}
Subtracting the value at zero field gives
\begin{align}
E_-(F)-E_-(0)
&\approx-edF+\frac{t^2}{\Delta}-\frac{t^2}{\Delta+edF}\nonumber\\
&=-edF\left[1-\frac{t^2}{\Delta(\Delta+edF)}\right].
\end{align}
The bracket is slightly less than one, and it tends to one as $t$ becomes small. As long as the interlayer state stays below the intralayer one, the full value $edF$ is thus the weak-mixing limit. If $\Delta>0$ and the field lifts the interlayer state above the intralayer one, the lower level ends up in the intralayer state, and its shift tends to $\Delta$ instead as $t$ becomes small.

When the two states have equal energies before mixing, $\delta=0$ and equation~(\ref{eq:weight}) gives $w=1/2$. The level then moves with half of the full slope.

For an example with stronger mixing, choose the round model values $\Delta=50\ \mathrm{meV}$ and $t=20\ \mathrm{meV}$. At $F=+0.1\ \mathrm{V/nm}$, $edF=60\ \mathrm{meV}$ and $\delta=110\ \mathrm{meV}$. At the opposite field, $edF=-60\ \mathrm{meV}$ and $\delta=-10\ \mathrm{meV}$. In meV, the lower level is
\begin{align}
E_-(0)&=\frac{50}{2}-\frac12\sqrt{50^2+4\cdot20^2}=-7.0,\\
E_-(+0.1\ \mathrm{V/nm})&=\frac{50-60}{2}-\frac12\sqrt{110^2+4\cdot20^2}=-63.5,\\
E_-(-0.1\ \mathrm{V/nm})&=\frac{50+60}{2}-\frac12\sqrt{(-10)^2+4\cdot20^2}=34.4 .
\end{align}
Counted from the level at zero field, the shifts are $-56.5\ \mathrm{meV}$ and $+41.4\ \mathrm{meV}$. Both are smaller in size than $60\ \mathrm{meV}$. The level at $-63.5\ \mathrm{meV}$ does not break the bound, because mixing had already lowered it to $-7.0\ \mathrm{meV}$ before the field was applied.

The two shifts differ in size because the weight depends on the field. Equation~(\ref{eq:weight}) gives $w=0.89$ at zero field, $0.97$ at the positive field and $0.38$ at the negative field. The positive field pulls the interlayer state away from the intralayer one and makes the lower level more purely interlayer. The negative field pushes the interlayer state up to $60\ \mathrm{meV}$, above the intralayer state at $50\ \mathrm{meV}$. The lower level then has mostly intralayer character and responds less to the field.

\subsection*{How good is the rigid-cloud assumption?}

The bound in equation~(\ref{eq:bound}) holds in a model where the dipole of the interlayer state is fixed at $ed$. In a simple picture that treats the electron and the hole as single particles, the field also pushes each charge a little within its own layer. If the dipole points along the field, the hole and the electron are pushed apart and the dipole grows. If it points against the field, they are pushed towards each other and the dipole shrinks.

For an estimate, put each carrier in its own well with hard walls and width $L$, centred at its mean height $z_0$. Relative to the rigid cloud, the field adds the energy $\mp eF(z-z_0)$, with the upper sign for the hole. Its first-order effect is zero, because the ground state is symmetric about $z_0$. The second-order effect on the ground level $E_1$ is
\begin{equation}
E^{(2)}=-\sum_{n>1}\frac{e^2F^2\,|\langle n|z-z_0|1\rangle|^2}{E_n-E_1}.
\end{equation}
Every denominator is positive, so the energy is lowered. The charge and the field enter as squares, so the lowering is the same for both carriers if their masses and wells are equal, and the same for both directions of the dipole. The matrix elements scale as $L$ and the level spacings as $\hbar^2/(mL^2)$, where $m$ is the carrier mass. The lowering therefore grows as $mF^2L^4$.

I took $L=0.6\ \mathrm{nm}$ and the free-electron mass for both carriers, left their mutual attraction unchanged, and solved the wells numerically by finite differences. At $0.1\ \mathrm{V/nm}$ the two carriers together are lowered by about $0.075\ \mathrm{meV}$. This is tiny beside $60\ \mathrm{meV}$, but it has a consequence for the word ``maximum''. In this model, with the dipole along the field, the distortion adds to the downward shift, so the total slightly exceeds $edF$. The value $60\ \mathrm{meV}$ is the maximum for a fixed charge separation, and not an absolute limit for a deformable exciton. Both the size and the sign of the correction belong to this simple well model, which leaves out the filled valence states of the layers. Within the model, a wider well, a larger mass or a stronger field would increase the lowering.

For your exercise, where the separation is given as a fixed number, the answer is a maximum Stark shift of $60\ \mathrm{meV}$, downward for a dipole along the field and upward for a dipole against it.
